**Second-order grating at 50 percent duty cycle: the backreflection that remains**

The program tests the coupled equations R' = i[(δ+a)R + bS], S' = −i[(δ+a)S + bR] for the forward (R) and backward (S) guided TE waves in a rectangular grating. Here δ is the detuning from the second-order Bragg condition, a the self term, b the backward coupling, D the tooth fraction and γ = Im a = Im b the amplitude decay rate due to radiation. The second-order formula for b is compared with a scattering-matrix calculation that joins tooth and groove sections without Fourier harmonics or perturbation theory. The program asserts agreement of b and a within 8 percent at D = 0.5, of b within 8 percent at D = 0.25, and of γ with the outgoing radiation flux. It also asserts that halving the contrast reduces b about fourfold at D = 0.5 and about twofold at D = 0.25, and that finite-grating reflectances match the formulas. For a GaN film on sapphire at 1550 nm, the scattering-matrix calculation gives b ≈ −7 + 29i cm⁻¹ at D = 0.5, although the direct part is zero, and a reflectance of about 0.28 for 512 periods. Tuning D to about 0.493 removes the real part of b but leaves |b| close to γ.

## Program and output

```python
"""Backreflection of a second-order rectangular grating at 50 percent duty cycle.

Result under test: for TE waves the forward (R) and backward (S) guided waves obey
    R' = i[(delta+a) R + b S],   S' = -i[(delta+a) S + b R],
and b stays finite when the second Fourier coefficient of the teeth vanishes.
b = direct part + radiating part (zero wavenumber along z) + evanescent part.
Im a = Im b = gamma, the amplitude decay rate caused by radiation.
Symbols: D tooth fraction, K = 2 pi/period, beta guided wavenumber,
delta = beta - K near resonance, L grating length. Lengths are in micrometres.
The formula is compared with a full scattering-matrix solution that joins tooth
and groove sections using all transverse modes, without Fourier harmonics.
"""
from functools import lru_cache
import numpy as np
from scipy import constants
from scipy.optimize import brentq

WAVELENGTH = 1.55
N_CORE, N_SUB = 2.3, 1.75          # rough values: GaN film, sapphire; air above
SOLID, DEPTH = 0.54, 0.06          # unetched film below grooves, groove depth
SUB_SPACE, AIR_SPACE, ABSORBER = 1.6, 1.3, 0.8
STEP = 0.02
K0 = 2 * np.pi / WAVELENGTH
CONTRAST = N_CORE**2 - 1.0
PER_CM = 1e4                       # 1/um to 1/cm


def average_eps(duty):
    return 1.0 + duty * CONTRAST


@lru_cache(maxsize=None)
def transverse_grid(step):
    """Second-derivative matrix with complex-stretched absorbing ends."""
    counts = [round(v / step) for v in (SUB_SPACE, SOLID, DEPTH, AIR_SPACE)]
    total = sum(counts)
    width = total * step

    def stretch(x):
        inside = np.maximum(0, np.maximum(ABSORBER - x, x - width + ABSORBER))
        return 1 + 5j * (inside / ABSORBER)**2

    bond = 1 / (stretch(np.arange(total + 1) * step) * step)
    weight = stretch((np.arange(total) + 0.5) * step)
    lap = (np.diag(-(bond[:-1] + bond[1:])) + np.diag(bond[1:-1], 1)
           + np.diag(bond[1:-1], -1)) / (weight[:, None] * step)
    return lap, weight, counts


def wave_matrix(layer_eps, step):
    lap, _, counts = transverse_grid(step)
    eps = np.repeat([N_SUB**2, N_CORE**2, layer_eps, 1.0], counts)
    return lap + np.diag(K0**2 * eps)


@lru_cache(maxsize=None)
def section_modes(layer_eps, step):
    """All transverse modes and their wavenumbers along z."""
    lam, vec = np.linalg.eig(wave_matrix(layer_eps, step))
    q = np.sqrt(lam.astype(complex))
    q = np.where(q.real + q.imag < 0, -q, q)
    bound = lam.real > 1.02 * (K0 * N_SUB)**2
    guided = int(np.argmin(np.where(bound, abs(lam.imag), np.inf)))
    return vec, q, guided


def guided_mode(duty, step):
    vec, q, guided = section_modes(round(average_eps(duty), 12), step)
    _, weight, counts = transverse_grid(step)
    phi = vec[:, guided]
    phi = phi / np.sqrt(step * np.sum(weight * phi**2))
    mask = np.repeat([0.0, 0.0, 1.0, 0.0], counts)
    return q[guided].real, phi, mask


def coupling(duty, step=STEP, scale=1.0):
    """Coupled-wave coefficients, second order in the tooth contrast."""
    beta, phi, mask = guided_mode(duty, step)
    matrix = wave_matrix(round(average_eps(duty), 12), step)
    source = mask * phi

    def fourier(m):
        return scale * CONTRAST * np.sin(np.pi * m * duty) / (np.pi * m)

    def response(n):
        shifted = matrix - (n * beta)**2 * np.eye(len(phi))
        return -step * source @ np.linalg.solve(shifted, source)

    direct = K0**2 / (2 * beta) * fourier(2) * step * np.sum(source * phi)
    pref = K0**4 / (2 * beta)
    radiating = pref * fourier(1)**2 * response(0)
    evanescent, own = 0.0, radiating
    for n in range(2, 13):
        g_n = pref * response(n)
        evanescent += 2 * fourier(n - 1) * fourier(n + 1) * g_n
        own += (fourier(n - 1)**2 + fourier(n + 1)**2) * g_n
    return dict(beta=beta, direct=direct, rad=radiating, evan=evanescent,
                a=own, b=direct + radiating + evanescent)


def section_scattering(lead, layer, length):
    """Scattering matrices of one uniform section between average guides."""
    w0, q0, _ = lead
    w1, q1, _ = layer
    overlap = np.linalg.solve(w1, w0)
    slope = overlap * q0[None, :] / q1[:, None]
    plus, minus = (overlap + slope) / 2, (overlap - slope) / 2
    phase = np.exp(1j * q1 * length)[:, None]
    even = np.linalg.solve(plus - phase * minus, phase * plus - minus)
    odd = np.linalg.solve(plus + phase * minus, -phase * plus - minus)
    r, t = (even + odd) / 2, (even - odd) / 2
    return r, t, r, t


def join(first, second):
    """Tuple order: left reflection, forward t, right reflection, backward t."""
    rl1, tf1, rr1, tb1 = first
    rl2, tf2, rr2, tb2 = second
    one = np.eye(len(rl1))
    forward = np.linalg.solve(one - rr1 @ rl2, tf1)
    backward = np.linalg.solve(one - rl2 @ rr1, tb2)
    return (rl1 + tb1 @ (rl2 @ forward), tf2 @ forward,
            rr2 + tf2 @ (rr1 @ backward), tb1 @ backward)


def full_grating(duty, delta, doublings, scale=1.0):
    """Guided-wave r and t of 2**doublings periods, starting at a tooth centre."""
    avg = average_eps(duty)
    lead = section_modes(round(avg, 12), STEP)
    tooth = section_modes(round(avg + scale * (1 - duty) * CONTRAST, 12), STEP)
    groove = section_modes(round(avg - scale * duty * CONTRAST, 12), STEP)
    guided = lead[2]
    period = 2 * np.pi / (lead[1][guided].real - delta)
    half = section_scattering(lead, tooth, duty * period / 2)
    gap = section_scattering(lead, groove, (1 - duty) * period)
    cell = join(join(half, gap), half)
    for _ in range(doublings):
        cell = join(cell, cell)
    return cell[0][guided, guided], cell[1][guided, guided], period * 2**doublings


def extract(duty, scale=1.0):
    """Read b and delta+a from the full r and t of 128 periods at delta = 0."""
    r, t, length = full_grating(duty, 0.0, 7, scale)
    theta = np.arccos((1 + t**2 - r**2) / (2 * t) + 0j)
    s = length * np.sin(theta) / theta
    return r / (1j * t * s), (t - r**2 / t - 1 / t) / (2j * s)


def formula_reflectance(c, delta, length):
    sigma = delta + c["a"]
    q = np.sqrt(sigma**2 - c["b"]**2 + 0j)
    r = 1j * c["b"] * np.sin(q * length) / (
        q * np.cos(q * length) - 1j * sigma * np.sin(q * length))
    return abs(r)**2


def slab_index(wavelength=WAVELENGTH, n_core=N_CORE, duty=0.5):
    """Analytic TE index of substrate / film / averaged grating / air."""
    k0 = 2 * np.pi / wavelength

    def mismatch(n):
        e, de = 1.0, k0 * np.sqrt(n**2 - N_SUB**2)
        for eps, d in ((n_core**2, SOLID), (1 + duty * (n_core**2 - 1), DEPTH)):
            kx = k0 * np.sqrt(eps - n**2 + 0j)
            e, de = ((e * np.cos(kx * d) + de * np.sin(kx * d) / kx).real,
                     (-e * kx * np.sin(kx * d) + de * np.cos(kx * d)).real)
        return de + k0 * np.sqrt(n**2 - 1) * e

    return brentq(mismatch, N_SUB + 1e-6, n_core - 1e-6, xtol=1e-13)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def show_complex(label, value):
    z = value * PER_CM
    print(f"{label}: {z.real:.2f} {z.imag:+.2f}i 1/cm")


# Guided mode and coupling at 50 percent duty cycle
half = coupling(0.5)
beta, gamma = half["beta"], half["rad"].imag
period = 2 * np.pi / beta
n_fd, n_exact = beta / K0, slab_index()
assert abs(n_fd - n_exact) < 3e-3      # finite transverse grid
fine = coupling(0.5, step=STEP / 2)
grid_change = abs(fine["b"] - half["b"]) / abs(fine["b"])
assert grid_change < 0.05
photon_ev = constants.h * constants.c / (WAVELENGTH * 1e-6) / constants.e
show("Wavelength", WAVELENGTH * 1e3, "nm")
show("Photon energy", photon_ev, "eV", 3)
print(f"Indices film, substrate, air: {N_CORE}, {N_SUB}, 1.0")
show("Film thickness including teeth", (SOLID + DEPTH) * 1e3, "nm")
show("Groove depth", DEPTH * 1e3, "nm")
print(f"Mode index on grid, analytic: {n_fd:.5f}, {n_exact:.5f}")
show("Period at D=0.5", period * 1e3, "nm")
show("First Fourier coefficient at D=0.5", CONTRAST / np.pi)
show_complex("D=0.5 direct part of b", half["direct"])
show_complex("D=0.5 radiating part of b", half["rad"])
show_complex("D=0.5 evanescent part of b", half["evan"])
show_complex("D=0.5 total b, formula", half["b"])
show_complex("D=0.5 self term a, formula", half["a"])
show("Relative change of b on halved grid step", grid_change, "", 2)

# The imaginary part must equal the outgoing radiation flux
_, phi, mask = guided_mode(0.5, STEP)
matrix_half = wave_matrix(round(average_eps(0.5), 12), STEP)
field = np.linalg.solve(matrix_half, -K0**2 * CONTRAST / np.pi * mask * phi)
counts = transverse_grid(STEP)[2]


def flux(i):
    return (np.conj(field[i]) * (field[i + 1] - field[i])).imag / STEP


up, down = flux(sum(counts[:3]) + 10), -flux(counts[0] - 10)
assert up > 0 and down > 0
assert abs((up + down) / (2 * beta * gamma) - 1) < 2e-3
show("Radiation amplitude rate gamma", gamma * PER_CM, "1/cm")
show("Power loss rate from outgoing flux", (up + down) / beta * PER_CM, "1/cm")
show("Share of radiation going up", up / (up + down), "", 3)

# Full solution against formula
b_half, sigma_half = extract(0.5)
error_all = abs(b_half - half["b"]) / abs(b_half)
error_rad = abs(b_half - half["rad"]) / abs(b_half)
assert error_all < 0.08                # next orders in contrast and end effects
assert abs(sigma_half - half["a"]) < 0.08 * abs(half["a"])
assert error_all < error_rad           # evanescent harmonics are needed
assert abs(sigma_half.imag / b_half.imag - 1) < 0.05
show_complex("D=0.5 total b, full solution", b_half)
show_complex("D=0.5 self term a, full solution", sigma_half)
show("Relative error of formula b", error_all, "", 2)
show("Relative error with radiating part alone", error_rad, "", 2)

quarter = coupling(0.25)
b_quarter, _ = extract(0.25)
assert abs(b_quarter - quarter["b"]) < 0.08 * abs(b_quarter)
show_complex("D=0.25 direct part of b", quarter["direct"])
show_complex("D=0.25 total b, formula", quarter["b"])
show_complex("D=0.25 total b, full solution", b_quarter)

# Scaling with contrast shows one or two scatterings
ratio_half = abs(b_half / extract(0.5, 0.5)[0])
ratio_quarter = abs(b_quarter / extract(0.25, 0.5)[0])
assert abs(ratio_half - 4) < 0.3
assert abs(ratio_quarter - 2) < 0.35
show("Full b ratio, contrast 1 to 1/2, D=0.5", ratio_half)
show("Full b ratio, contrast 1 to 1/2, D=0.25", ratio_quarter)

# Tuning D removes the real part only
best_duty = brentq(lambda d: coupling(d)["b"].real, 0.4, 0.6, xtol=1e-5)
best = coupling(best_duty)
b_best, _ = extract(best_duty)
gamma_best = best["rad"].imag
assert abs(abs(b_best) / gamma_best - 1) < 0.08
neighbours = [abs(extract(best_duty + d)[0]) for d in (-0.03, 0.03)]
assert min(neighbours) > abs(b_best)
show("Tuned tooth fraction with Re b = 0", best_duty)
show("gamma at tuned D", gamma_best * PER_CM, "1/cm")
show_complex("Tuned D total b, full solution", b_best)
print("Full |b| at tuned D -0.03, +0.03: "
      f"{neighbours[0]*PER_CM:.2f}, {neighbours[1]*PER_CM:.2f} 1/cm")

# Reflection of finite gratings
length = 512 * period
deltas = np.linspace(-8, 8, 4000) * abs(half["b"])
peak_delta = deltas[np.argmax(formula_reflectance(half, deltas, length))]
show("Length of 512 periods, D=0.5", length, "um")
for name, delta in (("formula peak", peak_delta),
                    ("delta=-Re a", -half["a"].real),
                    ("delta=-Re a+2|b|", -half["a"].real + 2 * abs(half["b"])),
                    ("delta=-Re a-2|b|", -half["a"].real - 2 * abs(half["b"]))):
    r, t, full_length = full_grating(0.5, delta, 9)
    predicted = formula_reflectance(half, delta, full_length)
    assert abs(abs(r)**2 - predicted) < 0.06
    print(f"D=0.5 {name}: R formula {predicted:.4f}, full {abs(r)**2:.4f}, "
          f"T full {abs(t)**2:.4f}")
r, t, _ = full_grating(0.25, -quarter["a"].real, 9)
print(f"D=0.25, 512 periods, delta=-Re a: R full {abs(r)**2:.4f}")
r, t, tuned_length = full_grating(best_duty, -best["a"].real, 8)
strength = gamma_best * tuned_length
closed_r, closed_t = (strength / (1 + strength))**2, 1 / (1 + strength)**2
assert abs(abs(r)**2 - closed_r) < 0.03 and abs(abs(t)**2 - closed_t) < 0.05
show("Tuned D, 256 periods, length", tuned_length, "um")
show("Tuned D, gamma L", strength)
print(f"Tuned D R closed form, full: {closed_r:.4f}, {abs(r)**2:.4f}")
print(f"Tuned D T closed form, full: {closed_t:.4f}, {abs(t)**2:.4f}")

# Sizes of effects outside the model; inputs are rough typical values
weight_phi = phi**2 * mask
direct_slope = K0**2 / (2 * beta) * CONTRAST * STEP * np.sum(weight_phi).real
width_error = direct_slope * 0.005 / period
height = (np.arange(counts[2]) - (counts[2] - 1) / 2) * STEP
wall_duty = -2 * height * np.tan(np.radians(10)) / period
inside = phi[mask > 0]**2
wall = -K0**2 / (2 * beta) * CONTRAST * STEP * np.sum(inside * wall_duty).real
d_lam = 1e-3
group = n_exact - WAVELENGTH * (slab_index(WAVELENGTH + d_lam)
                                - slab_index(WAVELENGTH - d_lam)) / (2 * d_lam)
core_slope = (slab_index(n_core=N_CORE + 1e-4)
              - slab_index(n_core=N_CORE - 1e-4)) / 2e-4
heat_shift = WAVELENGTH * core_slope * 6e-5 * 50 / group
band = 2 * abs(half["b"]) * WAVELENGTH**2 / (2 * np.pi * group)
lateral = (np.pi / 10)**2 / (2 * beta) * WAVELENGTH**2 / (2 * np.pi * group)
loss_rate = 5 * np.log(10) / 10 / 2
show("Direct |b| from 5 nm tooth-width error", width_error * PER_CM, "1/cm", 3)
show("Direct b from walls tilted 10 degrees", wall * PER_CM, "1/cm", 3)
show("Amplitude loss rate for 5 dB/cm", loss_rate, "1/cm", 3)
show("Group index without material dispersion", group)
show("Group index change for dn/dlambda=-0.03/um",
     core_slope * 0.03 * WAVELENGTH, "", 2)
show("Spectral width 2|b| at D=0.5", band * 1e3, "nm", 3)
show("Bragg shift from film index alone, 50 K at 6e-5 per K", heat_shift * 1e3, "nm", 3)
show("Bragg shift size, 10 um lateral width", lateral * 1e3, "nm", 3)
print("no test failed")
```

Output:

```
Wavelength: 1550 nm
Photon energy: 0.8 eV
Indices film, substrate, air: 2.3, 1.75, 1.0
Film thickness including teeth: 600 nm
Groove depth: 60 nm
Mode index on grid, analytic: 2.11832, 2.11804
Period at D=0.5: 731.7 nm
First Fourier coefficient at D=0.5: 1.366
D=0.5 direct part of b: 0.00 -0.00i 1/cm
D=0.5 radiating part of b: 1.16 +28.61i 1/cm
D=0.5 evanescent part of b: -7.52 +0.00i 1/cm
D=0.5 total b, formula: -6.36 +28.61i 1/cm
D=0.5 self term a, formula: 13.33 +28.61i 1/cm
Relative change of b on halved grid step: 0.011
Radiation amplitude rate gamma: 28.61 1/cm
Power loss rate from outgoing flux: 57.22 1/cm
Share of radiation going up: 0.301
D=0.5 total b, full solution: -6.84 +29.02i 1/cm
D=0.5 self term a, full solution: 12.79 +29.04i 1/cm
Relative error of formula b: 0.021
Relative error with radiating part alone: 0.27
D=0.25 direct part of b: 133.53 -0.00i 1/cm
D=0.25 total b, formula: 137.60 +12.09i 1/cm
D=0.25 total b, full solution: 138.72 +14.24i 1/cm
Full b ratio, contrast 1 to 1/2, D=0.5: 4.045
Full b ratio, contrast 1 to 1/2, D=0.25: 2.051
Tuned tooth fraction with Re b = 0: 0.4936
gamma at tuned D: 28.48 1/cm
Tuned D total b, full solution: -0.44 +29.04i 1/cm
Full |b| at tuned D -0.03, +0.03: 40.68, 41.91 1/cm
Length of 512 periods, D=0.5: 374.6 um
D=0.5 formula peak: R formula 0.2774, full 0.2831, T full 0.2241
D=0.5 delta=-Re a: R formula 0.2725, full 0.2781, T full 0.2163
D=0.5 delta=-Re a+2|b|: R formula 0.0454, full 0.0475, T full 0.1245
D=0.5 delta=-Re a-2|b|: R formula 0.0513, full 0.0526, T full 0.1776
D=0.25, 512 periods, delta=-Re a: R full 0.8253
Tuned D, 256 periods, length: 187.3 um
Tuned D, gamma L: 0.5334
Tuned D R closed form, full: 0.1210, 0.1242
Tuned D T closed form, full: 0.4253, 0.4191
Direct |b| from 5 nm tooth-width error: 6.69 1/cm
Direct b from walls tilted 10 degrees: -1.67 1/cm
Amplitude loss rate for 5 dB/cm: 0.576 1/cm
Group index without material dispersion: 2.352
Group index change for dn/dlambda=-0.03/um: 0.045
Spectral width 2|b| at D=0.5: 0.953 nm
Bragg shift from film index alone, 50 K at 6e-5 per K: 1.91 nm
Bragg shift size, 10 um lateral width: 0.934 nm
no test failed
```
